## Thermal noise of a velocity-saturated channel: the corrected Klaassen–Prins formula

A p-channel transistor has length $L$, width $W$, its source at $x=0$ and its drain at $x=L$. All voltages are written as positive magnitudes. $V(x)$ is the potential drop along the channel from the source to $x$, so that $V(0)=0$ and $V(L)=V_{DS}$. The field is $E=dV/dx>0$, and the hole current $I_D>0$ flows from source to drain.

The premises are:

- The current is a drift current in a gradual channel, with
$$I_D=g\,E,\qquad g=\frac{g_0(V)}{1+E/E_c}.$$
Here $g_0(V)$ depends on position through $V$ alone, and $E_c$ is a constant. Both $g$ and $g_0$ have the dimension of conductance times length.
- Frequencies are low enough that the fluctuation of the current is the same at every $x$ at a given instant.
- The local noise sources are uncorrelated in space and have the strength $4kTg$, where $T$ is the lattice temperature.
- The terminal voltages do not fluctuate.

Spectral densities are one-sided, and $k$ is the Boltzmann constant.

### Problem 1. The low-field conductance function

The n-type body is tied to the source. Under the gate dielectric, of capacitance $C_{ox}$ per area, lies a fully depleted silicon layer of fixed thickness $t_d$ and permittivity $\varepsilon_{Si}$. It ends on a heavily doped plane whose edge is taken as immobile. In strong inversion the potential drop across this layer is $\psi_0+V(x)$, with constant $\psi_0$. The holes form a thin sheet at the surface and have a constant low-field mobility $\mu$. Find $g_0(V)$.

**Solution.** Let $V_G$ be the source-to-gate voltage and $V_F$ its flat-band value. The drop across the dielectric is $V_G-V_F-\psi_0-V$, so the total charge per area in the silicon is

$$Q=C_{ox}(V_G-V_F-\psi_0-V).$$

This charge consists of holes and ionised donors. At the source end the donors contribute $Q_{d0}$. Further along, the drop across the depleted layer is larger by $V$. The space charge inside the layer is fixed, so by Poisson's equation the additional field is uniform and equals $V/t_d$. Gauss's law then gives the donor charge

$$Q_d=Q_{d0}+\frac{\varepsilon_{Si}}{t_d}V .$$

The hole charge is the difference $Q-Q_d$:

$$Q_p=C_{ox}(U-mV),\qquad m=1+\frac{\varepsilon_{Si}}{t_dC_{ox}},$$

where $U=V_G-V_F-\psi_0-Q_{d0}/C_{ox}$ is the gate overdrive. At low field a sheet of charge $Q_p$ and width $W$ carries the current $\mu WQ_pE$. Therefore

$$g_0(V)=\beta\,(U-mV),\qquad \beta=\mu WC_{ox}.$$

Problems 2 to 4 hold for a general $g_0(V)$; this linear form returns in Problem 5.

### Problem 2. The direct current and the length $L_c$

Find $I_D$ for a general $g_0(V)$, and state when the field is finite along the whole channel.

**Solution.** Multiplying $I_D=g_0E/(1+E/E_c)$ by its denominator gives $I_D+I_DE/E_c=g_0E$, or

$$I_D=\left(g_0(V)-\frac{I_D}{E_c}\right)\frac{dV}{dx}.$$

The current does not depend on $x$. Integration from source to drain yields

$$I_DL=\int_0^{V_{DS}}g_0\,dV-\frac{I_DV_{DS}}{E_c},$$

and hence

$$I_D=\frac{1}{L_c}\int_0^{V_{DS}}g_0\,dV,\qquad L_c=L\left(1+\frac{V_{DS}}{E_cL}\right).$$

The same differential equation gives the field,

$$E=\frac{I_D}{g_0-I_D/E_c}.$$

It is positive and finite if $g_0(V)>I_D/E_c$ for all $V$ from 0 to $V_{DS}$. This condition is assumed from here on. Comparison with $I_D=gE$ also shows that

$$g=g_0-\frac{I_D}{E_c}.$$

### Problem 3. Response of the drain current to a local source

A small noise current $i_n(x,t)$, counted positive towards the drain, is added to the local current law. Find the resulting fluctuation $i(t)$ of the terminal current.

**Solution.** The potential becomes $V+v$ and the field becomes $E+dv/dx$. Both arguments of the current law therefore change:

$$I_D+i=\frac{g_0(V+v)\,(E+dv/dx)}{1+(E+dv/dx)/E_c}+i_n .$$

The derivative of $g_0E/(1+E/E_c)$ with respect to $E$ is $g_0/(1+E/E_c)^2$. To first order,

$$i=\frac{E}{1+E/E_c}\frac{dg_0}{dV}\,v+\frac{g_0}{(1+E/E_c)^2}\frac{dv}{dx}+i_n .$$

Multiply by $1+E/E_c$. The coefficient of $dv/dx$ becomes $g_0/(1+E/E_c)=g$, which equals $g_0-I_D/E_c$ by Problem 2. The coefficient of $v$ becomes

$$E\,\frac{dg_0}{dV}=\frac{d}{dx}\left(g_0-\frac{I_D}{E_c}\right),$$

because $I_D/E_c$ is constant along the channel. The two terms thus combine into a total derivative:

$$i\left(1+\frac{E}{E_c}\right)=\frac{d}{dx}\left[\left(g_0-\frac{I_D}{E_c}\right)v\right]+\left(1+\frac{E}{E_c}\right)i_n .$$

The terminal voltages are fixed, so $v(0)=v(L)=0$ and the total derivative integrates to zero. On the left, $\int_0^L(1+E/E_c)\,dx=L+V_{DS}/E_c=L_c$. The result is

$$i(t)=\frac{1}{L_c}\int_0^L\left(1+\frac{E}{E_c}\right)i_n(x,t)\,dx .$$

The weight $(1+E/E_c)/L_c$ integrates to one, so a source that is uniform in $x$ appears in full at the terminals. A source in a region of higher field counts more than an equal source in a region of lower field.

### Problem 4. The spectral density

Find the spectral density $S_{id}$ of the drain current.

**Solution.** A slice of length $\Delta x$ has the conductance $g/\Delta x$. By the premise on the sources, its noise current has the spectral density $4kTg/\Delta x$. For uncorrelated slices this corresponds to the cross-spectrum

$$S_{i_n}(x,x')=4kT\,g(x)\,\delta(x-x').$$

Inserting it into the square of the response from Problem 3 removes one of the two position integrals:

$$S_{id}=\frac{4kT}{L_c^2}\int_0^L g\left(1+\frac{E}{E_c}\right)^2dx
=\frac{4kT}{L_c^2}\int_0^L g_0\left(1+\frac{E}{E_c}\right)dx .$$

Now change the variable with $dx=dV/E$. The current law gives $(1+E/E_c)/E=g_0/I_D$, and so

$$\boxed{S_{id}=\frac{4kT}{I_DL_c^2}\int_0^{V_{DS}}g_0^2(V)\,dV,\qquad L_c=L\left(1+\frac{V_{DS}}{E_cL}\right)}$$

The integrand contains the low-field function $g_0$, not $g$. Velocity saturation enters through $L_c$ and through $I_D$.

Dividing by the current of Problem 2 gives a second result:

$$\frac{S_{id}}{I_D}=4kT\,\frac{\int_0^{V_{DS}}g_0^2\,dV}{\left(\int_0^{V_{DS}}g_0\,dV\right)^2}.$$

Neither $E_c$ nor $L$ occurs in it. At fixed $g_0(V)$, $V_{DS}$ and $T$, a change of $E_c$ therefore alters noise and current by the same factor.

### Problem 5. The linear channel

Evaluate the formula for $g_0=\beta(U-mV)$ and find the drain voltage up to which it applies.

**Solution.** Let $r=1-mV_{DS}/U$, the ratio of the hole charge at the drain to that at the source. The integrals are

$$\int_0^{V_{DS}}g_0\,dV=\frac{\beta U^2}{2m}(1-r^2),\qquad
\int_0^{V_{DS}}g_0^2\,dV=\frac{\beta^2U^3}{3m}(1-r^3).$$

With $I_D$ from Problem 2, the common factor $1-r$ cancels:

$$S_{id}=4kT\,\frac{\beta U}{L}\,\gamma,\qquad
\gamma=\frac{L}{L_c}\,\frac{2}{3}\,\frac{1+r+r^2}{1+r}.$$

The factor $\beta U/L$ is the channel conductance at $V_{DS}=0$. For $V_{DS}\to0$ both $r$ and $L_c/L$ tend to 1, so $\gamma\to1$ and Nyquist's formula for a conductor in equilibrium is recovered.

Since $g_0$ falls towards the drain, the condition $g_0>I_D/E_c$ is most restrictive there. It reads

$$(U-mV_{DS})(E_cL+V_{DS})>UV_{DS}-\tfrac12mV_{DS}^2,$$

which simplifies to $\tfrac12mV_{DS}^2+mE_cLV_{DS}-UE_cL<0$. Hence

$$V_{DS}<V_{sat}=E_cL\left(\sqrt{1+\frac{2U}{mE_cL}}-1\right).$$

At $V_{DS}=V_{sat}$ the derivative $dI_D/dV_{DS}$ vanishes, because it equals $(g_0(V_{DS})-I_D/E_c)/L_c$.

### Problem 6. The error of a direct substitution

If $g$ depended on $V$ alone, the result of Problem 4 would apply with $E_c\to\infty$ and $g$ in place of $g_0$. Suppose that the field-dependent $g$ is nevertheless put into this formula:

$$S_{sub}=\frac{4kT}{I_DL^2}\int_0^{V_{DS}}g^2\,dV .$$

Compare $S_{sub}$ with $S_{id}$, using the same $I_D$ from Problem 2 in both.

**Solution.** Let $\langle f\rangle=V_{DS}^{-1}\int_0^{V_{DS}}f\,dV$ denote an average over the potential. Since $I_D=V_{DS}\langle g_0\rangle/L_c$ and $V_{DS}/E_c=L_c-L$,

$$g=g_0-\frac{I_D}{E_c}=g_0-\langle g_0\rangle\left(1-\frac{L}{L_c}\right).$$

With the variance $\sigma^2=\langle g_0^2\rangle-\langle g_0\rangle^2$ this gives

$$\langle g^2\rangle=\sigma^2+\langle g_0\rangle^2\frac{L^2}{L_c^2}.$$

The correct formula contains $\langle g_0^2\rangle/L_c^2=(\sigma^2+\langle g_0\rangle^2)/L_c^2$ where the substitution has $\langle g^2\rangle/L^2$. The terms with $\langle g_0\rangle^2$ cancel in the difference:

$$S_{sub}-S_{id}=\frac{4kTV_{DS}}{I_D}\,\sigma^2\left(\frac1{L^2}-\frac1{L_c^2}\right).$$

For finite $E_c$ and a $g_0$ that varies along the channel, the substitution thus overestimates the noise. It leaves out the dependence of $g$ on the fluctuating field $dv/dx$. For the linear channel,

$$\langle g_0\rangle=\beta\left(U-\tfrac12mV_{DS}\right),\qquad \sigma^2=\frac{(\beta mV_{DS})^2}{12}.$$

### Problem 7. A silicon p-channel transistor with a larger $E_c$

A silicon pMOSFET has $L=$ 130 nm and $W=$ 1000 nm. It operates at 300 K with $U=$ 0.6 V and $V_{DS}=$ 0.3 V. The static dielectric constant of silicon is 11.7 (compiled value, Ioffe Institute). The following model parameters are assumed:

- depleted-layer thickness $t_d=$ 30 nm;
- gate dielectric of thickness 2.5 nm and relative permittivity 4;
- low-field hole mobility $\mu=$ 70 cm²/(V s);
- critical field $E_c=$ 1.2 × 10⁵ V/cm.

Find the drain noise. Compare it with that of a reference model which has the smaller assumed value $E_c=$ 4 × 10⁴ V/cm and is otherwise identical.

**Solution.** The capacitance ratio of Problem 1 gives $m=$ 1.24. The conductance at zero drain voltage is $\beta U/L=$ 4.58 × 10⁻⁴ A/V, and the charge ratio is $r=$ 0.378. These three values are common to both models. The remaining quantities follow from Problems 2, 5 and 6, with the drain-end field obtained from

$$\frac{E(L)}{E_c}=\frac{I_D}{E_cg_0(V_{DS})-I_D}.$$

| Quantity | Larger $E_c$ | Smaller $E_c$ |
|---|---:|---:|
| $V_{sat}$ (V) | 0.425 | 0.359 |
| $L_c/L$ | 1.19 | 1.58 |
| $E(L)/E_c$ | 0.416 | 2.00 |
| $I_D$ (A) | 7.94 × 10⁻⁵ | 6.00 × 10⁻⁵ |
| $\gamma$ | 0.617 | 0.467 |
| $S_{id}$ (A²/Hz) | 4.68 × 10⁻²⁴ | 3.54 × 10⁻²⁴ |
| $S_{sub}/S_{id}$ | 1.03 | 1.09 |

In both models $V_{DS}$ lies below $V_{sat}$, so the condition of Problem 2 is met. The larger critical field brings $L_c$ closer to $L$. It raises the current and the noise by the same factor,

$$\frac{S_{id}(\text{larger }E_c)}{S_{id}(\text{smaller }E_c)}=\frac{L_c(\text{smaller }E_c)}{L_c(\text{larger }E_c)},$$

which equals 1.32. The ratio $S_{id}/(2qI_D)$, with $q$ the elementary charge, is therefore 0.184 in both models.

The larger $E_c$ also reduces the error of the direct substitution from 9.45 % to 2.68 %. For the model transistor with the larger critical field, the corrected Klaassen–Prins formula gives

$S_{id}=$ 4.68 × 10⁻²⁴ A²/Hz.